\section*{Band dispersion and velocity in the gapless Kane model}

\section{Problem}

In a zinc-blende semiconductor the states near the zone centre come from an $s$-like orbital $S$ and three $p$-like orbitals $X,Y,Z$, each with two spin directions. Spin-orbit coupling splits the six $p$ states into a quartet $\Gamma_8$, with total angular momentum $J=3/2$, and a doublet $\Gamma_7$, with $J=1/2$, lower by $\Delta$. The two $S$ states form $\Gamma_6$. Energies are measured from $\Gamma_8$, so that $\Gamma_6$ lies at $E_g$ and $\Gamma_7$ at $-\Delta$.

The Kane model keeps these eight states and the momentum matrix element between $S$ and the $p$ orbitals, described by a real $P>0$ or by the energy $E_P=2m_0P^2/\hbar^2$, where $m_0$ is the free-electron mass. The free-electron kinetic term, the coupling to all other bands and the effects of missing inversion symmetry are dropped at first.

\begin{enumerate}
\item Find the bands near $E=0$ when $E_g=0$ and $\Delta$ is much larger than $Pk$.
\item Find the velocity of the carriers for $E_P=18.8$ eV.
\item Find how a finite $\Delta$ and a small gap change the result. Evaluate the changes at $k=0.1\ \mathrm{nm^{-1}}$ with $\Delta=1.0$ eV.
\item Estimate what the dropped coupling to other bands does at the same $k$.
\end{enumerate}

\section{A first estimate by scaling}

With $E_g=0$ and $\Delta$ removed to infinity, $P$ and $k$ are the only quantities left. The product $Pk$ is the only energy that can be formed from them, because $P$ has the dimension of energy times length. Every band near zero must therefore have the form $E=c\,Pk$ with a pure number $c$. A parabola would need a mass, hence a second energy scale, and there is none.

If $c$ is of order one, the velocity is about $P/\hbar$. The definition of $E_P$ gives
\begin{equation}
P=\sqrt{E_P\,\frac{\hbar^2}{2m_0}}
=\sqrt{18.8\times0.0381}\ \mathrm{eV\,nm}=0.846\ \mathrm{eV\,nm}.
\end{equation}
With $\hbar=0.658$ eV fs this is $P/\hbar\approx1.29$ nm/fs, or $1.29\times10^6$ m/s. At $k=0.1\ \mathrm{nm^{-1}}$ the energy scale is $Pk\approx85$ meV. A finite $\Delta$ should enter through second-order perturbation theory, with a shift of order $(Pk)^2/\Delta\approx7$ meV.

Scaling cannot supply the numbers $c$, nor tell whether some of them vanish.

\section{Exact solution}

\subsection{The Hamiltonian}

Acting on a Bloch function $e^{i\mathbf k\cdot\mathbf r}u$, the kinetic energy produces the term $\hbar\mathbf k\cdot\mathbf p/m_0$ for the periodic part $u$. Choose the phases of the orbitals so that $\langle S|p_x|X\rangle=im_0P/\hbar$, and likewise for $y$ and $z$. Then
\begin{equation}
\langle S|H|X\rangle=\frac{\hbar k_x}{m_0}\,\frac{im_0P}{\hbar}=iPk_x ,
\end{equation}
without change of spin. Within the $p$ states the spin-orbit term is
\begin{equation}
H_{\rm so}=\frac{2\Delta}{3}\left(\mathbf L\cdot\mathbf S-\frac12\right),
\qquad
\mathbf L\cdot\mathbf S=\frac12\left[J(J+1)-2-\frac34\right],
\end{equation}
where $\mathbf L$ and $\mathbf S$ are in units of $\hbar$. For $J=3/2$ the product is $1/2$ and the term vanishes. For $J=1/2$ it is $-1$ and the term equals $-\Delta$. These are the levels stated in the problem.

The coupling contains the orbitals in the combination $k_xX+k_yY+k_zZ$, and $\mathbf L\cdot\mathbf S$ is a scalar. Rotating $\mathbf k$ together with the orbitals and spins therefore leaves $H$ unchanged. The levels depend on $k=|\mathbf k|$ alone, and we may take $\mathbf k$ along $z$.

\subsection{Separation into blocks}

For this direction $S\uparrow$ couples to $Z\uparrow$ and to no other $p$ state. We need the content of $Z\uparrow$ in states of definite $J$. Write $|1,m\rangle$ for the orbital states, with $|1,0\rangle=Z$ and $|1,\pm1\rangle$ built from $X$ and $Y$. Applying the lowering operator to $|3/2,3/2\rangle=|1,1\rangle\uparrow$ gives
\begin{equation}
\sqrt3\,|3/2,1/2\rangle=\sqrt2\,Z\uparrow+|1,1\rangle\downarrow .
\end{equation}
The $J=1/2$ state with the same projection is orthogonal to this one:
\begin{equation}
|1/2,1/2\rangle=\sqrt{\tfrac13}\,Z\uparrow-\sqrt{\tfrac23}\,|1,1\rangle\downarrow .
\end{equation}
Reading off the two amplitudes of $Z\uparrow$,
\begin{equation}
Z\uparrow=\sqrt{\tfrac23}\,|3/2,1/2\rangle+\sqrt{\tfrac13}\,|1/2,1/2\rangle .
\end{equation}

The factor $i$ in the coupling is removed by using $i|S\rangle$ as the basis state, since $\langle iS|H|Z\rangle=-i\,(iPk)=Pk$. In the order $iS\uparrow$, $|3/2,1/2\rangle$, $|1/2,1/2\rangle$ the block is
\begin{equation}
H_\uparrow=\begin{pmatrix}E_g&a&b\\a&0&0\\b&0&-\Delta\end{pmatrix},
\qquad a=\sqrt{\tfrac23}\,Pk,\quad b=\sqrt{\tfrac13}\,Pk .
\label{eq:block}
\end{equation}
The states with opposite projection form a second block with couplings of the same magnitude, hence with the same levels. The two remaining states, $|3/2,\pm3/2\rangle$, are $|1,1\rangle\uparrow$ and $|1,-1\rangle\downarrow$. They contain no $Z$, so they are uncoupled and stay at $E=0$ for every $k$, whatever $E_g$ and $\Delta$ are in this model. These are the heavy holes; the states $|3/2,\pm1/2\rangle$ are the light holes.

The determinant of $E-H_\uparrow$ gives
\begin{align}
0&=(E-E_g)E(E+\Delta)-a^2(E+\Delta)-b^2E ,\\
E(E-E_g)(E+\Delta)&=P^2k^2\left[\tfrac23(E+\Delta)+\tfrac13E\right]
=P^2k^2\left(E+\tfrac23\Delta\right).
\label{eq:cubic}
\end{align}

\subsection{Zero gap and large spin-orbit splitting}

Divide (\ref{eq:cubic}) by $\Delta$ and let $\Delta\to\infty$ at fixed $E$ and $k$. The root near $-\Delta$ is lost, and the other two obey
\begin{equation}
E(E-E_g)=\tfrac23P^2k^2 .
\label{eq:quad}
\end{equation}
For $E_g=0$ the bands near zero are
\begin{equation}
E=\pm\hbar vk,\qquad E=0,\qquad \hbar v=\sqrt{\tfrac23}\,P ,
\label{eq:cones}
\end{equation}
each doubly degenerate. There are two cones, joined at their tips, with a flat band through the common point. At $k=0$ all six states meet: two from $\Gamma_6$ and four from $\Gamma_8$.

With $P^2=\hbar^2E_P/(2m_0)$ the velocity is
\begin{equation}
v^2=\frac23\,\frac{P^2}{\hbar^2}=\frac23\,\frac{E_P}{2m_0}=\frac{E_P}{3m_0}.
\end{equation}
For $E_P=18.8$ eV this gives $\hbar v=0.8165\times0.8463=0.691$ eV nm, or
\begin{equation}
v=1.05\times10^6\ \mathrm{m/s},
\end{equation}
which is $0.35\%$ of the speed of light. At $k=0.1\ \mathrm{nm^{-1}}$ the cones lie at $\pm69.1$ meV.

The eigenvectors show why the spectrum is linear. Without $\Gamma_7$, the block (\ref{eq:block}) at $E_g=0$ has equal diagonal elements and an off-diagonal element proportional to $k$. Its eigenstates are $(iS\uparrow\pm|3/2,1/2\rangle)/\sqrt2$, half $S$ and half light hole at any $k\neq0$. The mixing is complete however small $k$ is, because no energy difference opposes it. A gap would oppose it, and would turn the tips into parabolas.

\subsection{Finite spin-orbit splitting}

Keep $E_g=0$ and write $\varepsilon=\hbar vk$, so that $P^2k^2=\tfrac32\varepsilon^2$. Dividing (\ref{eq:cubic}) by $\Delta$ gives
\begin{equation}
E^2\left(1+\frac{E}{\Delta}\right)=\varepsilon^2\left(1+\frac{3E}{2\Delta}\right).
\end{equation}
As $k\to0$ the two roots near zero have $E/\Delta\to0$, and so $E^2/\varepsilon^2\to1$. The slope at the tip is therefore $\hbar v$ for any $\Delta>0$. A large $\Delta$ is needed to keep the cones straight, not to fix their initial slope. To the next order,
\begin{equation}
E^2\simeq\varepsilon^2\left(1+\frac{E}{2\Delta}\right)
\quad\Rightarrow\quad
E\simeq\pm\varepsilon\left(1+\frac{E}{4\Delta}\right)
\simeq\pm\varepsilon+\frac{\varepsilon^2}{4\Delta},
\label{eq:so}
\end{equation}
where $E=\pm\varepsilon$ was inserted in the small term. Both cones move up. This is level repulsion from $\Gamma_7$ below: half of each cone state is $S$, which couples to $\Gamma_7$ with strength $b$, and $\tfrac12b^2/\Delta=P^2k^2/(6\Delta)=\varepsilon^2/(4\Delta)$.

In the example the shift is $69.1^2/4000=1.19$ meV. Equation (\ref{eq:so}) then gives $70.29$ and $-67.91$ meV, while diagonalizing the full $8\times8$ matrix gives $70.23$ and $-67.83$ meV. The small remainders are of higher order in $\varepsilon/\Delta$.

Differentiating (\ref{eq:so}) with respect to $\hbar k$ gives the speeds $v[1\pm\varepsilon/(2\Delta)]$, the upper sign for the upper cone. That is $1.035v$ and $0.965v$ to leading order, against $1.032v$ and $0.962v$ from the full matrix.

\subsection{A small gap}

Return to large $\Delta$ and solve (\ref{eq:quad}) with $E_g\neq0$:
\begin{equation}
E=\frac{E_g}{2}\pm\sqrt{\frac{E_g^2}{4}+\hbar^2v^2k^2}.
\label{eq:gap}
\end{equation}
The cones survive where $\hbar vk\gg|E_g|/2$. For $E_g>0$ and small $k$ the square root is $E_g/2+\hbar^2v^2k^2/E_g$, so the upper band is
\begin{equation}
E\simeq E_g+\frac{\hbar^2v^2k^2}{E_g}=E_g+\frac{\hbar^2k^2}{2m^*},
\qquad m^*=\frac{E_g}{2v^2}.
\end{equation}
The edge mass vanishes in proportion to the gap. For $E_g<0$ the $\Gamma_6$ level lies below $\Gamma_8$. The upper branch of (\ref{eq:gap}) then starts at $E=0$ and touches the flat band, while the lower one starts at $E_g$.

\subsection{Coupling to other bands}

The flat band has no kinetic energy of its own, so the dropped terms decide its shape. Restore them through the Luttinger parameters $\gamma_1,\gamma_2,\gamma_3$, in their reduced form, from which the coupling to $\Gamma_6$ has been taken out because the model already contains it. For $\mathbf k$ along $[001]$ these parameters are defined so that the added energies are
\begin{equation}
-\frac{\hbar^2k^2}{2m_0}(\gamma_1-2\gamma_2)\ \text{(heavy)},\qquad
-\frac{\hbar^2k^2}{2m_0}(\gamma_1+2\gamma_2)\ \text{(light)}.
\end{equation}
Along $[111]$, $\gamma_3$ replaces $\gamma_2$. For $S$ we restore the free-electron term $+\hbar^2k^2/(2m_0)$ alone. A cone state is half $S$ and half light hole, so its first-order shift is the mean of the two added energies:
\begin{equation}
\delta E=\frac{\hbar^2k^2}{4m_0}\,(1-\gamma_1-2\gamma_2).
\end{equation}

Take $\gamma_1=4$, $\gamma_2=0.5$, $\gamma_3=1.3$. At $k=0.1\ \mathrm{nm^{-1}}$, $\hbar^2k^2/(2m_0)=0.381$ meV. The cones then move by $0.1905\times(-4)=-0.76$ meV along $[001]$ and by $0.1905\times(-5.6)=-1.07$ meV along $[111]$. The heavy holes bend down to $-1.14$ meV along $[001]$ and $-0.53$ meV along $[111]$, with masses of $0.33\,m_0$ and $0.71\,m_0$. The band is flat only in comparison with the cones. These values contain the Luttinger terms alone. In a zinc-blende crystal the missing inversion symmetry adds a term linear in $k$ within $\Gamma_8$, which splits the heavy-hole pair along $[111]$ by $\pm\sqrt2\,|C|k$. For a rough HgTe-like $|C|\approx7.5$ meV nm this is $\pm1.05$ meV at the same $k$, twice the bending found above, so the masses quoted do not fix the shape of the real band at such small $k$; along $[001]$ the pair stays at $-1.14$ meV.

This shift of the cones opposes the one from $\Gamma_7$. With both included, the full matrix puts the upper cone at $69.47$ meV along $[001]$ and $69.14$ meV along $[111]$, close to the ideal $69.10$ meV. The agreement is a partial cancellation of two terms proportional to $k^2$. It depends on the chosen parameters and does not show that either term is negligible.

\section{Comparison of the estimate with the solution}

Scaling gave the linear law correctly. Its velocity, $1.29\times10^6$ m/s, exceeds the exact large-$\Delta$ value by $22\%$ of the latter. The missing factor $\sqrt{2/3}$ is the amplitude of $Z\uparrow$ in the $J=3/2$ state: the rest of the coupling leads to $\Gamma_7$, which is out of reach. The estimated shift of 7 meV is six times too large. The factor $1/6$ is the product of the half weight of $S$ and the one third of $Z\uparrow$ that lies in $\Gamma_7$.

The opposite limit shows where the plain estimate becomes exact. For $E_g=\Delta=0$, equation (\ref{eq:cubic}) reads $E^3=P^2k^2E$, with roots $0$ and $\pm Pk$. Without spin-orbit splitting all of $Z\uparrow$ is available and the velocity is $P/\hbar$. The upper cone at finite $\Delta$ begins with slope $\sqrt{2/3}\,P$ and steepens towards $P$ when $Pk\gg\Delta$.

The lower cone behaves differently. Define $f(E)=E^2(E+\Delta)-P^2k^2(E+\tfrac23\Delta)$, whose zeros are the levels at $E_g=0$. Since $f(-\tfrac23\Delta)=\tfrac{4}{27}\Delta^3>0$ and $f(0)=-\tfrac23P^2k^2\Delta<0$, one root lies between $-\tfrac23\Delta$ and $0$ for every $k>0$. This root is the lower cone. As $k$ grows, the bounded $E$ forces $E+\tfrac23\Delta\to0$, so the band levels off at $-\tfrac23\Delta$. The slower lower cone found above is the start of this bending. With $\Delta=1$ eV the regime $Pk\gg\Delta$ means $k$ well above $1\ \mathrm{nm^{-1}}$, where the neglected bands matter and the eight-band model is no longer a guide to a real crystal.

\section{The model beside a real alloy}

The parameters are rough typical values for Hg-rich HgCdTe, in which the gap passes through zero at a Cd fraction near $0.15$ when the temperature is about 77 K. Filling the upper cone up to $k=0.1\ \mathrm{nm^{-1}}$ takes a density
\begin{equation}
n=2\,\frac{4\pi k^3/3}{(2\pi)^3}=\frac{k^3}{3\pi^2}=3.4\times10^{16}\ \mathrm{cm^{-3}} .
\end{equation}
This is a zero-temperature count. The ideal Fermi energy of 69.1 meV is about ten times the thermal energy of 6.64 meV at 77 K, so the electrons are degenerate; at 77 K the same density puts the chemical potential of the ideal cone about 2 meV lower. The condition $E_g=0$ has to be tuned: at a given composition it holds at most at one temperature. With a rough drift of $0.35$ meV/K, a temperature 10 K too high opens a gap of 3.5 meV; with a rough slope of 1.7 eV per unit Cd fraction, a Cd fraction too high by $0.002$ gives 3.4 meV. Errors of the opposite sign make $E_g$ negative by the same amounts. At fixed $k$, $P$ and $\Delta$, and without the other bands, the 3.5 meV gap raises the upper band from $70.2$ to $72.0$ meV. The cone is spoiled mainly below $k\approx0.0025\ \mathrm{nm^{-1}}$, where $\hbar vk=E_g/2$.

Warming to 300 K is a different matter. If the drift stays constant, the gap becomes 78 meV; common empirical fits for the alloy give a somewhat larger value, about 85 to 90 meV, so the numbers that follow are indicative only. The large-$\Delta$ formula then gives an edge mass of $0.0062\,m_0$, which the finite $\Delta$ lowers by about 3.5\%. With $\Delta=1.0$ eV the upper band at the same $k$ rises to 120 meV. The derivative of (\ref{eq:gap}) gives the speed there, for large $\Delta$, as $v\times69.1/\sqrt{39^2+69.1^2}=0.87v$; with $\Delta=1.0$ eV the eight-band matrix gives $0.91v$. A sample tuned to be gapless at 77 K thus has an open gap at room temperature in this model. That gap is only about three times the thermal energy of 26 meV, so many electrons are excited across it even without doping. With heavy-hole masses between $0.33$ and $0.71\,m_0$ the model gives an intrinsic density of $0.6$ to $1.0\times10^{17}\ \mathrm{cm^{-3}}$, above the $3.4\times10^{16}\ \mathrm{cm^{-3}}$ of the example, so $k=0.1\ \mathrm{nm^{-1}}$ no longer marks the Fermi level. With rough HgTe-like parameters, inversion asymmetry splits the upper cone along $[110]$ by up to about 1 meV at $k=0.1\ \mathrm{nm^{-1}}$, as much as the shifts from $\Gamma_7$ and from the other bands. Alloy disorder and interactions between electrons have not been sized here. The values used are collected in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Input Ep = 18.8 eV; Delta = 1.0 eV; k = 0.10 1/nm
Input gamma1, gamma2, gamma3 = 4.0, 0.5, 1.3
hbar^2/(2 m0) = 0.03810 eV nm^2
P = 0.8463 eV nm
hbar v = 0.6910 eV nm
v = 1.0499e+06 m/s
v/c = 0.00350
Ideal cone energy hbar v k = 69.10 meV
Coupling S-Gamma8 = 69.10 meV
Coupling S-Gamma7 = 48.86 meV
Finite Delta, no remote bands:
  upper cone = 70.23 meV
  lower cone = -67.83 meV
  leading shift of both cones = 1.19 meV
  group speed / v, upper cone = 1.0316
  group speed / v, lower cone = 0.9622
First-order remote-band shift of the cones:
  [001] -0.76 meV; [111] -1.07 meV
Finite Delta with remote bands:
  [001] upper cone = 69.47 meV
  [001] heavy holes = -1.14 meV
  [001] lower cone = -68.60 meV
  [111] upper cone = 69.14 meV
  [111] heavy holes = -0.53 meV
  [111] lower cone = -68.87 meV
Heavy-hole mass [001] = 0.33 m0
Heavy-hole mass [111] = 0.71 m0
Input gap drift = 0.35 meV/K
Input gap slope = 1.7 eV per unit Cd fraction
Gap from 10 K error = 3.5 meV
Gap from Cd fraction error 0.002 = 3.4 meV
Gap, 77 K to 300 K = 78 meV
Band-edge electron mass at that gap = 0.0062 m0
Upper band at k, finite Delta, no remote bands:
  with the 10 K error = 72.0 meV
  at 300 K = 120.0 meV
k where hbar v k = gap/2, 10 K error = 0.0025 1/nm
k where hbar v k = gap/2, 300 K = 0.0565 1/nm
Electron density, cone filled to k = 3.38e+16 cm^-3
Thermal energy at 77 K = 6.64 meV
Ideal Fermi energy / thermal energy = 10.4
\end{verbatim}
